# Comment: Does Baliga's Limit Bound Every Unipolar Device of a Material?

**The argument under comment.** The author considers a unipolar switch: majority carriers cross a drift region when it is on, and the same region blocks a voltage \(V\) when it is off. For a uniformly doped region the author obtains

\[
R=\frac{4V^2}{\mu\varepsilon E_c^3},
\]

where \(R\) is resistance times chip area, \(\mu\) the mobility, \(\varepsilon\) the permittivity and \(E_c\) the largest field the material may carry. The argument then runs as follows. The right side contains the voltage and material constants alone, and no geometry appears in it. Hence, it is concluded, no unipolar device made of this material, whatever its internal structure, can have a lower drift resistance at the same voltage.

The formula is correct for the structure from which it was derived. The inference fails if a geometrical assumption was used on the way and left no length behind. I therefore repeat the derivation, looking for the place where geometry enters.

I keep the author's rules: \(\mu\), \(\varepsilon\) and \(E_c\) are constants, breakdown is avoided if the field magnitude is nowhere above \(E_c\), all dopants are ionized, and conduction is ohmic. Contact, channel and substrate resistances are excluded.

**Where the geometry enters**

Let \(x\) run along the current from the blocking junction into an n-type region with net donor density \(N(x)\). The field points towards the junction. With \(E\) as its magnitude, Gauss's law in one dimension reads

\[
\frac{dE}{dx}=-\frac{qN}{\varepsilon}.
\]

Integrating over the depleted thickness, with \(E\le E_c\) at the junction and \(E\ge0\) at the far end, gives

\[
\int N\,dx\le\frac{\varepsilon E_c}{q}.
\]

This is the hidden assumption. All field lines from the donors must leave through one plane, the junction, perpendicular to the current. The donors that supply carriers in the on state are then the charges that tilt the field in the off state, and their total number per area is capped.

For uniform doping and length \(L\), let \(s=qNL/(\varepsilon E_c)\) be the fraction of this cap that is used. The field falls linearly from \(E_c\) to \(E_c(1-s)\), so

\[
V=E_cL\left(1-\frac s2\right),\qquad
R=\frac{L}{q\mu N}=\frac{L^2}{\mu\varepsilon E_c s}.
\]

Eliminating \(L\) gives

\[
R=\frac{V^2}{\mu\varepsilon E_c^3}\,\frac{1}{s(1-s/2)^2}.
\]

At \(s=1\) the field is triangular and the coefficient is 4, the author's result. But \(s\) is free. The derivative of \(s(1-s/2)^2\) is \((1-s/2)(1-3s/2)\), which vanishes at \(s=2/3\). There the product is \(8/27\), and the coefficient drops to \(27/8=3.375\). The quoted value is thus not a lower bound even for uniform doping.

**The strict one-dimensional bound**

To separate the charge assumption from the choice of profile, let \(N(x)>0\) be arbitrary. Then \(E\) decreases steadily and can replace \(x\) as the variable. Define

\[
w(E)=-\frac{dx}{dE}=\frac{\varepsilon}{qN}\ge0 ,
\]

and set \(w=0\) for field values that do not occur. Since \(dx\) becomes \(w\,dE\) when the limits are ordered upward,

\[
V=\int E\,dx=\int_0^{E_c}E\,w\,dE,\qquad
R=\int\frac{dx}{q\mu N}=\frac{1}{\mu\varepsilon}\int_0^{E_c}w^2\,dE .
\]

An undepleted remainder would add resistance and no voltage, so it can be omitted. The Cauchy–Schwarz inequality gives

\[
V^2\le\int_0^{E_c}E^2\,dE\int_0^{E_c}w^2\,dE=\frac{E_c^3}{3}\,\mu\varepsilon R,
\]

that is,

\[
R\ge\frac{3V^2}{\mu\varepsilon E_c^3}. \tag{1}
\]

Equality requires \(w=\lambda E\). The thickness is then \(W=\lambda E_c^2/2\) and the voltage is \(V=\lambda E_c^3/3\), so \(W=3V/(2E_c)\). Integrating \(dx=-\lambda E\,dE\) from the junction gives \(x=\lambda(E_c^2-E^2)/2\), or

\[
E=E_c\sqrt{1-\frac xW},\qquad
N=\frac{\varepsilon E_c}{2qW\sqrt{1-x/W}} .
\]

The doping rises away from the junction, where added charge costs least voltage. Its divergence at \(x=W\) is integrable, and a real profile approaches it up to a finite doping. A numerical optimization over 40 layers gave the coefficient 3.002, just above 3, as it must be for a restricted profile.

Equation (1) covers every net doping that varies along the current alone, provided that the off-state field is directed along the current and that the local carrier density in the on state equals the net dopant density. It says nothing about a device in which the field lines can leave sideways.

**Giving the field lines another exit**

Consider alternating n and p columns parallel to the current, each of width \(d\) and doping \(N\). Let \(x\) now be the lateral coordinate, measured from the centre of an n column, and let \(y\) run along the current. A flat p-type contact lies at \(y=0\) with potential \(\phi=0\), and a flat n-type contact at \(y=L\) with \(\phi=V\). The contacts are treated as ideal equipotentials.

If all columns are depleted, the average charge is zero. Far from the contacts, the flux from half an n column crosses the nearby junction, where the lateral field is

\[
E_x=\frac{qNd}{2\varepsilon}.
\]

This caps \(Nd\), a dose counted across the current, and not \(NL\), the dose counted along it. Electrons flow through half the chip area, hence

\[
R=\frac{2L}{q\mu N}=\frac{Ld}{\mu\varepsilon E_x}. \tag{2}
\]

It would be premature to insert \(E_x=E_c\). The vertical field also counts, and the flat contacts distort the pattern. The charge density is a square wave,

\[
\rho=\frac{4qN}{\pi}\sum_{m=0}^\infty\frac{(-1)^m}{n}\cos kx,\qquad n=2m+1,\quad k=\frac{n\pi}{d}.
\]

Poisson's equation with the stated contact potentials is solved by

\[
\phi=\frac{Vy}{L}+\frac{4qN}{\pi\varepsilon}\sum_m\frac{(-1)^m}{nk^2}\cos kx
\left[1-\frac{\cosh k(y-L/2)}{\cosh(kL/2)}\right].
\]

The bracket vanishes at both contacts. Its second \(y\) derivative is \(-k^2\) times the cosh ratio, while the \(x\) derivatives give \(-k^2\) times the bracket. The two add to \(-k^2\), which reproduces \(-\rho/\varepsilon\).

At \(y=0\) the \(y\) derivative of the bracket is \(k\tanh(kL/2)\), which tends to \(k\) for columns much longer than wide. At the n-column centre the slope is therefore

\[
\frac{\partial\phi}{\partial y}=\frac VL+\frac{4qNd}{\pi^2\varepsilon}\sum_m\frac{(-1)^m}{(2m+1)^2}
=\frac VL+\kappa E_x,\qquad \kappa=\frac{8G}{\pi^2}=0.7425,
\]

where \(G=0.91597\) is Catalan's constant. Along the contact the added slope has the \(x\) derivative

\[
-\frac{4qN}{\pi\varepsilon}\sum_m\frac{(-1)^m}{n}\sin\frac{n\pi x}{d}
=-\frac{2qN}{\pi\varepsilon}\,\operatorname{artanh}\!\left(\sin\frac{\pi x}{d}\right),
\]

which is negative for \(0<x<d\). The slope falls from \(V/L+\kappa E_x\) at the n centre to \(V/L-\kappa E_x\) at the p centre. At the other contact the columns exchange roles.

Two points remain before this peak can be used.

First, is there a larger field elsewhere? Inside one column \(\nabla^2\phi\) is constant, so \(\nabla^2|\nabla\phi|^2=2\sum_{ij}(\partial_i\partial_j\phi)^2\ge0\). A function with this property takes its maximum on the column's boundary. The contacts have been examined. On a junction, \(x=d/2\), every \(\cos kx\) vanishes, so the vertical field is \(V/L\). The lateral field there is a sum of positive terms, each reduced by its bracket, and does not exceed \(E_x\). The junction field is thus at most \(\sqrt{(V/L)^2+E_x^2}\).

Second, are the columns really depleted? Electrons would remain where \(\phi\) tried to exceed \(V\), and holes where it tried to fall below zero. Because \(\rho\) does not depend on \(y\), \(\partial\phi/\partial y\) obeys Laplace's equation throughout, and its minimum lies on a contact. That minimum is \(V/L-\kappa E_x\). If it is not negative, \(\phi\) rises steadily from 0 to \(V\), and full depletion is consistent.

**The resistance of the columns**

With \(L=V/E_m\), where \(E_m=V/L\) is the mean vertical field, equation (2) becomes \(R=Vd/(\mu\varepsilon E_mE_x)\). The contact condition is \(E_m+\kappa E_x\le E_c\). A product of two numbers with a fixed sum is largest when they are equal, so the best choice is

\[
E_m=\kappa E_x=\frac{E_c}{2},\qquad L=\frac{2V}{E_c}.
\]

The junction field is then at most \(0.84E_c\), so it imposes no further restriction. The depletion condition is met with equality: the field at the n-column centre just reaches zero at the n contact. The result is

\[
R=\frac{4\kappa Vd}{\mu\varepsilon E_c^2}=\frac{32G}{\pi^2}\,\frac{Vd}{\mu\varepsilon E_c^2}
\approx2.97\,\frac{Vd}{\mu\varepsilon E_c^2}. \tag{3}
\]

This is the best length and doping for equal columns, much longer than wide, between flat contacts under the stated rules. It is not shown to be the best of all two-dimensional structures, and the refutation does not need that. One permitted structure below (1) is enough.

At equal \(V\), \(\mu\), \(\varepsilon\) and \(E_c\), equation (3) lies below the strict bound (1) when

\[
d<\frac{3\pi^2}{32G}\,\frac{V}{E_c}\approx1.01\,\frac{V}{E_c}. \tag{4}
\]

At this width the columns are only about twice as long as they are wide, so the long-column limit deserves a check. Keeping the \(\tanh\) factors and optimizing the length numerically moves the coefficient from 1.010 to 1.015, a change of about 0.5 %.

The voltage law has changed as well. In one dimension a higher voltage needs a longer region and also a lower doping, which gives \(V^2\). In columns of fixed width the doping is set by \(d\), and only the length grows, which gives \(V\). These powers hold for a constant \(E_c\); in real material the breakdown field falls as the doping is lowered, which makes the one-dimensional law steeper than \(V^2\). The author's formula contains no length because its single length was eliminated in favour of \(V/E_c\). The columns have a second, independent length, and it remains in the answer.

**A 3300 V example**

I take rough values in the regime of 4H-SiC: \(E_c=2.5\) MV/cm, \(\mu=900\) cm²/Vs, relative permittivity 9.7, and columns with \(d=2\) µm. The uniform triangular design has length \(2V/E_c=26.4\) µm, doping \(5.1\times10^{15}\) cm⁻³ and resistance 3.61 mΩ cm². The strict one-dimensional bound is three quarters of this, 2.71 mΩ cm².

The columns have the same length, 26.4 µm. Their mean vertical field is 1.25 MV/cm, and their lateral field is \(1.25/0.7425=1.68\) MV/cm. This allows a doping of \(9.0\times10^{16}\) cm⁻³. Equation (3) gives 0.406 mΩ cm², which is 0.15 of the strict bound. A finite-difference solution of Poisson's equation for this structure gave a peak field of 2.498 MV/cm, located at a column centre on a contact, in agreement with the assigned 2.5 MV/cm.

The donor count shows what was evaded. The one-dimensional cap \(\varepsilon E_c/q\) is \(1.34\times10^{13}\) cm⁻². The columns hold \(NL/2=1.19\times10^{14}\) cm⁻² per chip area, 8.9 times as much, with no field above \(E_c\).

By (4), the crossover width at 3300 V is 13.3 µm. Conversely, with \(d=2\) µm and \(E_c\) held fixed, equation (3) lies below (1) only above \(dE_c/1.01\approx500\) V.

**Does the conclusion depend on the breakdown rule?**

A fixed \(E_c\) is a crude rule, since avalanche depends on how far a carrier travels in a high field. As a rough replacement, take one ionization coefficient for electrons and holes, \(\alpha=a\exp(-b/E)\), with \(a=10^7\) cm⁻¹ and \(b=20\) MV/cm. Avalanche sets in when the integral of \(\alpha\) along a carrier path reaches 1.

The uniform design gives 0.90 and the graded optimum 1.24. The graded profile, which attains bound (1) under the fixed-field rule, would therefore already break down under this law. The one-dimensional bound under this law follows by minimizing \(\int w^2\,dE\) at fixed \(V\) with \(\int\alpha w\,dE=1\). The optimum has the form \(w=\lambda E-\nu\alpha(E)\), with constants \(\lambda\) and \(\nu\) fixed by the two conditions, up to the field where \(w\) vanishes. That field is about 2.63 MV/cm, and \(R\approx2.75\) mΩ cm², close to the value 2.71 from (1). The largest value among the field lines traced through the columns is 0.064, so at 0.406 mΩ cm² they stay far below the one-dimensional bound under this rule too.

The small value follows from the short reach of the contact peak. On the contact \(\partial^2\phi/\partial x^2=0\), so at the n centre the field initially falls at the rate \(qN/\varepsilon=2E_x/d=1.68\) MV/cm per µm. To first order, \(\alpha\) near \(E_c\) drops by a factor \(e\) when the field falls by \(E_c^2/b=0.31\) MV/cm, that is, within 0.19 µm. With \(\alpha(E_c)=0.34\) µm⁻¹, the product is about 0.06.

Band-to-band tunnelling is no obstacle at this field. For a gap of about 3.3 eV and a rough mass of 0.3 electron masses, the WKB exponent at \(E_c\) is about 90 for a triangular barrier and about 50 for a two-band barrier.

**How narrow is too narrow?**

Equation (3) must not be read as a promise that \(R\to0\) when \(d\to0\). With no applied voltage, the built-in voltage \(V_{bi}\) already depletes a layer of thickness \(x_d\) on each side of a junction. Each side takes up \(qNx_d^2/(2\varepsilon)\), so \(V_{bi}=qNx_d^2/\varepsilon\). With \(qN=2\varepsilon E_x/d\),

\[
x_d=\sqrt{\frac{V_{bi}d}{2E_x}},\qquad
\frac{2x_d}{d}=\sqrt{\frac{2V_{bi}}{E_xd}} .
\]

An n column loses this fraction of its width. Write \(a_0=2V_{bi}/E_x\) and \(u=\sqrt{a_0/d}\). The resistance is then proportional to \(d/(1-u)=a_0/[u^2(1-u)]\). The denominator is largest at \(u=2/3\), so the best width is \(d=9a_0/4=4.5V_{bi}/E_x\). For \(V_{bi}=3\) V this is 80 nm.

Other effects intervene earlier, because narrow columns are heavily doped. At \(d=2\) µm, built-in depletion leaves 0.867 of the width open. A rough doping-dependent mobility supplies a factor 0.647, and a rough donor level 0.08 eV deep leaves 0.836 of the donors ionized at 300 K. The third digits are kept only for the arithmetic; the models are not that accurate. Together,

\[
R=\frac{0.406}{0.867\times0.647\times0.836}\approx0.87\ \text{mΩ cm}^2 .
\]

This is still 0.32 of the uncorrected bound (1), a comparison that favours the one-dimensional device. With all three effects, the best width in this model is about 0.4 µm, where \(R\approx0.56\) mΩ cm². Making the columns five times narrower than 2 µm thus lowers the resistance by about a third, not by a factor of five. These figures depend on the models. A mobility floor of 40 cm²/Vs, with one donor level or with separate levels for the two nitrogen sites, moves the best width to about 0.3 µm, the minimum to between 0.48 and 0.60 mΩ cm², the value at 2 µm to between 0.83 and 0.99 mΩ cm², and the reduction to about 40 %.

**Bearing on real devices**

The material values above are rough but typical of lightly doped 4H-SiC near room temperature. A single \(E_c\) and a single \(\alpha\) ignore that breakdown in 4H-SiC depends on direction. With columns along the c axis, the lateral field points where the material breaks down more easily, so the small ionization integral found above must not be read as a safety margin for a real device. The length-to-width ratio of 13 is demanding to manufacture. The ideal resistance neglects doping effects and built-in depletion, which together roughly double it. At 425 K, a mobility falling as \(T^{-2.4}\) would by itself multiply the resistance by 2.3; in the columns, more complete donor ionization would offset part of this. If both designs follow that same mobility law, their ratio is unaffected by it.

Real columns are also never perfectly balanced. If the donor density exceeds the acceptor density by a fraction \(\delta\), the mean charge density is \(qN\delta/2\). It tilts the vertical field by \(\pm qN\delta L/(4\varepsilon)\) at the ends, and the alternating part of the charge grows by \(\delta/2\). At fixed voltage the peak rises by

\[
\Delta E=\delta\left(\frac{E_xL}{2d}+\frac{\kappa E_x}{2}\right).
\]

For \(\delta=1\,\%\) this is 0.117 MV/cm, or 4.7 % of \(E_c\). Cancelling it by lowering the voltage at fixed geometry would cost about \(L\,\Delta E\approx300\) V. These figures keep all dopants exposed, although the excess donors leave a small undepleted region at the n contact, so they are estimates. The factor \(L/d\) shows the price of the design: the narrower the columns, the more accurately their charges must cancel.

**Requested correction**

The conclusion should be restricted from all unipolar devices made of this material to drift regions whose net doping varies along the current alone, whose off-state field is directed along the current, and whose carriers are supplied by that doping. The condition on the field is needed separately: field plates beside a uniformly doped region also let field lines leave sideways. The coefficient should then be 3, with 4 reserved for the uniform triangular design. The numerical output below gives the main values used in this comment.

## Computed results

```
1D coefficients: uniform 4.0000, punch-through 3.3750
1D coefficient, numerically optimized 40 layers: 3.0020
smallest coefficient of 2000 random profiles: 3.387
Catalan constant 0.91597, kappa 0.7425
column coefficient: formula 2.9698, numerical 2.9698
column R ratio when V doubles at fixed d: 2.0000
crossover d*Ec/V: formula 1.0102, numerical 1.0149
inputs: V 3300 V, Ec 2.50 MV/cm, mobility 900 cm2/Vs
inputs: relative permittivity 9.7, d 2.0 um
uniform 1D: length 26.4 um, doping 5.08e+15 cm^-3
uniform 1D resistance: 3.607 mOhm cm2
graded 1D optimum length: 19.8 um
strict 1D bound: 2.705 mOhm cm2
columns: length 26.4 um, length/width 13.2
columns: doping 9.03e+16 cm^-3
columns: mean vertical field 1.250 MV/cm, lateral Ex 1.684 MV/cm
columns: total junction field 2.097 MV/cm
columns: ideal resistance 0.406 mOhm cm2
ideal columns / strict 1D bound: 0.150
crossover width for example: 13.33 um
1D donor dose ceiling: 1.34e+13 cm^-2
column donor dose per chip area: 1.19e+14 cm^-2
column dose / 1D ceiling: 8.89
2D Poisson peak field: 2.4982 MV/cm
2D Poisson field at n-column exit: 0.0018 MV/cm
donor excess 1 %: peak field rise 0.117 MV/cm
ionization model: a 1.0e+07 cm^-1, b 20 MV/cm
ionization integral, uniform 1D: 0.901
ionization integral, graded 1D: 1.235
ionization integral, columns, largest traced: 0.064
tunnelling inputs: gap 3.26 eV, mass 0.3 m_e
tunnelling WKB exponent at Ec: 88.1
built-in voltage 3.0 V, depletion per side 133 nm
depletion per side from nonlinear Poisson: 132 nm
open channel fraction: 0.867
mobility model: N_ref 2.0e+17 cm^-3, power 0.76
mobility factor at column doping: 0.647
donor model: depth 0.08 eV, Nc 1.7e+19 cm^-3, T 300 K
ionized donor fraction in column: 0.836
corrected column resistance: 0.866 mOhm cm2
corrected columns / uncorrected 1D bound: 0.320
best width with built-in depletion only: 80 nm
best width with all three corrections: 397 nm
resistance at that width: 0.559 mOhm cm2
mobility loss factor at 425 K (power 2.4): 2.31
```
